# Why electron-electron collisions resist heat but not charge: a numerical check

```python
"""
Result under test: in an electron gas with energy k^2/2m, pair collisions
leave the charge current untouched (zero resistivity) but relax the heat
current at zero particle flow (finite thermal conductivity kappa):
    kappa = (X, L^-1 X) / T^2,   X = (energy - w) v,   w = enthalpy/particle.
L: linearised collision operator; (a,b) = 2 int d3k/(2pi)^3 f(1-f) a b.
Working units: eV and angstrom, hbar = k_B = 1, H = hbar^2/m.  Wave vectors
are in 1/angstrom, velocities (times hbar) in eV angstrom, rates in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, xlogy
from numpy.polynomial.legendre import leggauss, legvander

# ---------------------------------------------------------------- parameters
density = 1.0e-5          # electrons per cubic angstrom
mass_ratio = 0.1          # effective mass / free-electron mass
eps_r = 12.0              # static dielectric constant
temp_K = 300.0
mobility = 1500.0         # cm^2/(V s), rough, sizes relaxation of all currents
kane_alpha = 0.6          # 1/eV, rough, sizes non-parabolicity

qe = const.e
hbar_eVs = const.hbar / qe
H = const.hbar**2 / (const.m_e * mass_ratio * qe) * 1e20
e2 = qe / (4 * np.pi * const.epsilon_0) * 1e10
T = const.k * temp_K / qe
kF = (3 * np.pi**2 * density)**(1 / 3)
EF = H * kF**2 / 2
kappa_SI = const.k / hbar_eVs * 1e10      # eV/angstrom -> W/(m K)
sigma_SI = qe**2 / const.hbar * 1e10      # 1/angstrom -> S/m


def gauss(a, b, n):
    x, w = leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def band_energy(k2, alpha=0.0):
    """Energy from E(1 + alpha E) = H k^2 / 2; alpha = 0 is parabolic."""
    g = H * k2 / 2
    return 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))


def band_slope(k2, alpha=0.0):
    """v = band_slope * k."""
    return H / np.sqrt(1 + 2 * alpha * H * k2)


# ---------------------------------------------------------------- equilibrium
k, wk = gauss(0, np.sqrt(2 * (EF + 40 * T) / H), 500)


def chemical_potential(alpha):
    E = band_energy(k**2, alpha)
    return brentq(lambda m: np.sum(wk * k**2 * expit((m - E) / T))
                  / np.pi**2 / density - 1, -1.0, 1.0, xtol=1e-14)


mu = chemical_potential(0.0)
energy = band_energy(k**2)
f = expit((mu - energy) / T)
h = expit((energy - mu) / T)
vector_weight = wk * k**4 * f * h / (3 * np.pi**2)   # for k_x a(E), k_x b(E)
w = np.sum(vector_weight * energy) / np.sum(vector_weight)
mean_energy = np.sum(wk * k**2 * f * energy) / np.pi**2 / density
entropy = -np.sum(wk * k**2 * (xlogy(f, f) + xlogy(h, h))) / np.pi**2 / density
assert abs(w / (5 * mean_energy / 3) - 1) < 1e-8
assert abs((w - mu) / (T * entropy) - 1) < 1e-8

dn_dmu = np.sum(wk * k**2 * f * h) / np.pi**2 / T
qs2 = 4 * np.pi * e2 / eps_r * dn_dmu


def V(q2):
    return 4 * np.pi * e2 / eps_r / (q2 + qs2)


# ------------------------------------------------- collision matrix, quadrature
def poly_basis(E, n=7):
    return np.moveaxis(legvander(2 * E / (mu + 10 * T) - 1, n - 1), -1, 0)


def bounded_basis(E, n=8):
    return np.moveaxis(legvander(2 * E / (E + mu) - 1, n - 1), -1, 0)


def collision_matrix(basis, n_rad, n_ang):
    """[k_x a_n, k_x a_m] in centre-of-mass variables; r = half total k."""
    R = np.sqrt((2 * mu + 35 * T) / H)
    r, wr = gauss(0, R, n_rad)
    c, wc = gauss(0, 1, n_ang)
    s = np.sqrt(1 - c**2)
    cosphi = np.cos(np.pi * (np.arange(24) + 0.5) / 24)
    coschi = (c[:, None, None] * c[None, :, None]
              + s[:, None, None] * s[None, :, None] * cosphi)
    A = 0.0
    for p, wp in zip(r, wr):
        a, b = V(2 * p**2 * (1 - coschi)), V(2 * p**2 * (1 + coschi))
        M = a**2 + b**2 - a * b
        M0 = 2 * np.pi * M.mean(-1)
        M1 = 2 * np.pi * (M * cosphi).mean(-1)
        base = H / 2 * (r[:, None]**2 + p**2)
        cross = H * r[:, None] * p * c
        E1, E2 = base + cross, base - cross
        B1, B2 = basis(E1), basis(E2)
        S, D = B1 + B2, B1 - B2
        occ = expit((mu - E1) / T) * expit((mu - E2) / T)
        emp = expit((E1 - mu) / T) * expit((E2 - mu) / T)
        measure = (32 * np.pi * r**2 * wr)[:, None, None] * (
            2 * np.pi * p**2 * wp * p / (2 * H) * 4 * np.outer(wc, wc))
        W = measure * occ[:, :, None] * emp[:, None, :]
        W0, W1 = (W * M0).ravel(), (W * M1).ravel()
        Z = r[:, None] * S + p * c * D
        X = p * s * D
        nb = len(S)
        full = (nb,) + W.shape
        dZ = (Z[..., :, None] - Z[..., None, :]).reshape(nb, -1)
        Xi = np.broadcast_to(X[..., :, None], full).reshape(nb, -1)
        Xf = np.broadcast_to(X[..., None, :], full).reshape(nb, -1)
        mixed = (Xi * W1) @ Xf.T
        A = A + ((dZ * W0) @ dZ.T + (Xi * W0) @ Xi.T
                 + (Xf * W0) @ Xf.T - mixed - mixed.T)
    return A * 0.5 * 2 * np.pi / (2 * np.pi)**9 / 3


def kappa_from(A, basis, n=None):
    b = H * (basis(energy) * vector_weight) @ (energy - w)
    n = len(b) if n is None else n
    return b[1:n] @ np.linalg.solve(A[1:n, 1:n], b[1:n]) / T**2 * kappa_SI


A = collision_matrix(poly_basis, 48, 20)
kappas = [kappa_from(A, poly_basis, n) for n in range(2, 8)]
kappa = kappas[-1]
kappa_coarse = kappa_from(collision_matrix(poly_basis, 34, 14), poly_basis)
kappa_other = kappa_from(collision_matrix(bounded_basis, 48, 20), bounded_basis)
assert all(b >= a * (1 - 1e-8) for a, b in zip(kappas, kappas[1:]))
assert abs(kappa_coarse / kappa - 1) < 2e-3
assert abs(kappa_other / kappa - 1) < 5e-3

XX = H**2 * np.sum(vector_weight * (energy - w)**2)
vv = H**2 * np.sum(vector_weight)
heat_time = kappa / kappa_SI * T**2 / XX * hbar_eVs * 1e15     # fs


# --------------------------- independent road: sampled raw collision integral
def sampled_collisions(alpha, chem, n_chunks, seed, chunk=300000):
    """Means and errors of [v,X] and [X,X] (unsymmetrised), [v,v] (symmetric).

    Variables: k1, k2 and a momentum transfer along a random direction,
    whose length is found by solving energy conservation numerically.
    """
    rng = np.random.default_rng(seed)
    grid = np.linspace(0, k[-1], 20001)
    pdf = grid**2 * expit((chem - band_energy(grid**2, alpha)) / T)
    cdf = np.concatenate([[0], np.cumsum((pdf[1:] + pdf[:-1]) / 2)])
    cdf /= cdf[-1]

    def direction():
        x = rng.normal(size=(chunk, 3))
        return x / np.linalg.norm(x, axis=1)[:, None]

    def sq(x):
        return np.einsum('ij,ij->i', x, x)

    sums, squares = np.zeros(3), np.zeros(3)
    for _ in range(n_chunks):
        k1 = np.interp(rng.random(chunk), cdf, grid)[:, None] * direction()
        k2 = np.interp(rng.random(chunk), cdf, grid)[:, None] * direction()
        u = direction()
        s1, s2 = sq(k1), sq(k2)
        dv = (band_slope(s1, alpha)[:, None] * k1
              - band_slope(s2, alpha)[:, None] * k2)
        u *= -np.sign(np.einsum('ij,ij->i', dv, u))[:, None]
        a, b = np.einsum('ij,ij->i', k1, u), np.einsum('ij,ij->i', k2, u)
        E0 = band_energy(s1, alpha) + band_energy(s2, alpha)
        q = 2 * (np.sqrt(s1) + np.sqrt(s2))
        for _ in range(36):      # convex function: Newton descends to the root
            s3, s4 = s1 + 2 * a * q + q**2, s2 - 2 * b * q + q**2
            G = band_energy(s3, alpha) + band_energy(s4, alpha) - E0
            dG = band_slope(s3, alpha) * (a + q) + band_slope(s4, alpha) * (q - b)
            q = q - G / dG
        assert np.max(np.abs(G)) < 1e-9
        k3, k4 = k1 + q[:, None] * u, k2 - q[:, None] * u
        ks = [k1, k2, k3, k4]
        E = [band_energy(sq(x), alpha) for x in ks]
        v = [band_slope(sq(x), alpha)[:, None] * x for x in ks]
        X = [(e - w)[:, None] * y for e, y in zip(E, v)]
        dX, dV = X[0] + X[1] - X[2] - X[3], v[0] + v[1] - v[2] - v[3]
        direct, exchange = V(q**2), V(sq(k4 - k1))
        M = direct**2 + 0.5 * (direct - exchange)**2
        weight = (2 * (density / 2)**2 * 2 * np.pi / (2 * np.pi)**3 * 2 * np.pi
                  * q**2 / np.abs(dG) * M / 3
                  * expit((E[2] - chem) / T) * expit((E[3] - chem) / T))
        vals = np.array([weight * np.einsum('ij,ij->i', v[0], dX),
                         weight * np.einsum('ij,ij->i', X[0], dX),
                         weight * sq(dV) / 4])
        sums += vals.sum(1)
        squares += (vals**2).sum(1)
    n = n_chunks * chunk
    mean = sums / n
    return mean, np.sqrt((squares / n - mean**2) / n)


b_fit = np.linalg.lstsq(poly_basis(energy).T, energy - w, rcond=None)[0]
XX_coll = H**2 * b_fit @ A @ b_fit                 # [X,X] by quadrature
mc, err = sampled_collisions(0.0, mu, 6, 11)
heat_rate, heat_rate_mc = XX_coll / XX, mc[1] / XX
force, force_err = mc[0] / np.sqrt(vv * XX), err[0] / np.sqrt(vv * XX)
assert err[1] < 0.04 * mc[1] and abs(mc[1] - XX_coll) < 4 * err[1]
assert abs(force) < 4 * force_err and force_err < 0.1 * heat_rate
assert mc[2] / vv < 1e-12 * heat_rate

# control: non-parabolic band, where velocity is not proportional to k
mu_np = chemical_potential(kane_alpha)
E_np, slope = band_energy(k**2, kane_alpha), band_slope(k**2, kane_alpha)
wt = wk * k**4 / (3 * np.pi**2) * expit((mu_np - E_np) / T) \
    * expit((E_np - mu_np) / T)
vv_np = np.sum(wt * slope**2)
lost = 1 - np.sum(wt * slope)**2 / (vv_np * np.sum(wt))
mc_np, err_np = sampled_collisions(kane_alpha, mu_np, 2, 12)
assert mc_np[2] > 10 * err_np[2] and 0 < lost < 1

# ----------------------- second road to kappa: full thermoelectric response
B = poly_basis(energy)
gram = (B * vector_weight) @ B.T
bv = H * B @ vector_weight
bq = H * (B * vector_weight) @ (energy - mu)


def response(gamma, collisions):
    """Resistivity (ohm m), kappa (W/m/K), heat per carrier (eV).

    kappa T^2 = L22 - L12^2/L11, written as one quadratic form in the heat
    vector minus (L12/L11) times the current vector: equal algebraically,
    but free of the difference of two diverging numbers.
    """
    R = collisions + gamma * gram
    xv = np.linalg.solve(R, bv)
    L11, L12 = bv @ xv, bq @ xv
    heat_per_carrier = L12 / L11
    b_open = bq - heat_per_carrier * bv
    open_circuit = b_open @ np.linalg.solve(R, b_open)
    return (T / (L11 * sigma_SI), open_circuit / T**2 * kappa_SI,
            heat_per_carrier)


def drude_resistivity(gamma):
    return (const.m_e * mass_ratio * gamma / hbar_eVs
            / (density * 1e30 * qe**2))


table = []
for gamma in (1e-2, 1e-3, 1e-4, 1e-6, 1e-7, 1e-8):
    rho, kap, heat = response(gamma, A)
    assert abs(rho / drude_resistivity(gamma) - 1) < 1e-6
    assert abs(response(gamma, 5 * A)[0] / rho - 1) < 1e-6
    assert abs(heat / (T * entropy) - 1) < 1e-6
    table.append((gamma, rho, kap))
# the limit is reached, and the remaining gap is proportional to the rate
gap_7, gap_8 = 1 - table[-2][2] / kappa, 1 - table[-1][2] / kappa
assert abs(gap_8) < 1e-3
assert abs(gap_7 / gap_8 / 10 - 1) < 0.1

tau = mobility * 1e-4 * const.m_e * mass_ratio / qe
gamma_real = hbar_eVs / tau
rho_real, kappa_real, _ = response(gamma_real, A)
_, kappa_no_ee, _ = response(gamma_real, 0 * A)

# ------------------------------------------------------- a single collision
rng = np.random.default_rng(5)


def energy_flux(*ks):
    return sum(H * (x @ x) / 2 * H * x for x in ks)


for _ in range(20):
    k1, k2, n_out = rng.normal(size=(3, 3))
    P, p = k1 + k2, (k1 - k2) / 2
    p_out = np.linalg.norm(p) * n_out / np.linalg.norm(n_out)
    change = energy_flux(k1, k2) - energy_flux(P / 2 + p_out, P / 2 - p_out)
    formula = H**2 * (p * (P @ p) - p_out * (P @ p_out))
    assert np.allclose(change, formula, rtol=1e-9, atol=1e-8)

k1, k2 = np.array([2., 0, 0]), np.zeros(3)
k3, k4 = np.array([1., 1, 0]), np.array([1., -1, 0])
assert np.allclose(k1 + k2, k3 + k4)
assert np.isclose(k1 @ k1 + k2 @ k2, k3 @ k3 + k4 @ k4)
flux_in = (k1 @ k1) * k1 + (k2 @ k2) * k2
flux_out = (k3 @ k3) * k3 + (k4 @ k4) * k4

# one dimension: momenta a, b go to x, a+b-x; energy conservation factorises
a, b, x = sp.symbols('a b x')
energy_change = sp.expand(a**2 + b**2 - x**2 - (a + b - x)**2)
outcomes = [(root, sp.expand(a + b - root))
            for factor, _ in sp.factor_list(energy_change)[1]
            for root in sp.solve(factor, x)]
assert set(outcomes) == {(a, b), (b, a)}

# ---------------------------------------------------------------- output
rs = (3 / (4 * np.pi * density))**(1 / 3) * e2 / (eps_r * H)
plasmon = np.sqrt(4 * np.pi * density * e2 * H / eps_r)
print(f"density = {density:.1e} 1/A^3; mass ratio = {mass_ratio}; eps_r = {eps_r}")
print(f"temperature = {temp_K:.0f} K; k_B T = {T:.5f} eV")
print(f"hbar^2/m = {H:.3f} eV A^2; k_F = {kF:.5f} 1/A")
print(f"Fermi energy = {EF:.4f} eV; k_B T/E_F = {T/EF:.4f}")
print(f"chemical potential mu = {mu:.5f} eV")
print(f"mean energy per electron = {mean_energy:.5f} eV")
print(f"enthalpy per electron w = {w:.5f} eV; w - mu = {w-mu:.5f} eV")
print(f"entropy per electron = {entropy:.4f} k_B")
print(f"thermopower = {-entropy*const.k/qe*1e6:.2f} microvolt/K")
print(f"screening wave vector = {np.sqrt(qs2):.5f} 1/A")
print("single collision, k in units k0: (2,0,0)+(0,0,0) -> (1,1,0)+(1,-1,0)")
print(f"  sum of k_x: before {(k1+k2)[0]:.0f}, after {(k3+k4)[0]:.0f}")
print(f"  sum of k^2 k_x: before {flux_in[0]:.0f}, after {flux_out[0]:.0f}")
print(f"1D pair collision: number of outcomes = {len(outcomes)} (same or swapped)")
for n, value in zip(range(1, 7), kappas):
    print(f"kappa, {n} trial function(s) = {value:.5f} W/(m K)")
print(f"kappa, other basis = {kappa_other:.5f} W/(m K)")
print(f"kappa shift, coarse to fine grid = {abs(kappa-kappa_coarse):.1e} W/(m K)")
print(f"electron-electron thermal resistivity 1/kappa, six trial functions = {1/kappa:.5f} m K/W")
print(f"heat-current relaxation time, six trial functions = {heat_time:.2f} fs")
print(f"heat decay rate [X,X]/(X,X), quadrature = {heat_rate:.6f} eV")
print(f"same, sampled = {heat_rate_mc:.6f} +- {err[1]/XX:.6f} eV")
print(f"force on current from heat mode = {force:.6f} +- {force_err:.6f} eV")
print("relaxation of all currents hbar/tau (eV), rho (microohm cm), kappa (W/(m K)):")
for gamma, rho, kap in table:
    print(f"  {gamma:.0e}   {rho*1e8:.5g}   {kap:.5f}")
print("neglected effects:")
print(f"mobility {mobility:.0f} cm2/Vs (rough): tau = {tau*1e15:.2f} fs, "
      f"hbar/tau = {gamma_real:.5f} eV")
print(f"  rho = {rho_real*1e8:.2f} microohm cm")
print(f"  kappa without e-e = {kappa_no_ee:.4f}, with e-e = {kappa_real:.4f} W/(m K)")
print(f"non-parabolicity {kane_alpha} 1/eV (rough): decaying part of the")
print(f"  squared current norm = {lost:.5f}, persisting part = {1-lost:.5f}")
print(f"  initial current decay rate, parabolic-gas screening = {mc_np[2]/vv_np:.2e} "
      f"+- {err_np[2]/vv_np:.1e} eV")
print(f"r_s = {rs:.3f}; Born parameter e^2/(eps_r hbar v_F) = "
      f"{e2/(eps_r*H*kF):.3f}")
print(f"plasmon energy = {plasmon:.4f} eV; over k_B T = {plasmon/T:.2f}")
print(f"heat-current decay hbar/(heat time)/(k_B T) = "
      f"{hbar_eVs*1e15/heat_time/T:.3f}")
print("all good")
```

It prints:

```
density = 1.0e-05 1/A^3; mass ratio = 0.1; eps_r = 12.0
temperature = 300 K; k_B T = 0.02585 eV
hbar^2/m = 76.200 eV A^2; k_F = 0.06665 1/A
Fermi energy = 0.1693 eV; k_B T/E_F = 0.1527
chemical potential mu = 0.16587 eV
mean energy per electron = 0.11090 eV
enthalpy per electron w = 0.18483 eV; w - mu = 0.01897 eV
entropy per electron = 0.7337 k_B
thermopower = -63.23 microvolt/K
screening wave vector = 0.03616 1/A
single collision, k in units k0: (2,0,0)+(0,0,0) -> (1,1,0)+(1,-1,0)
  sum of k_x: before 2, after 2
  sum of k^2 k_x: before 8, after 4
1D pair collision: number of outcomes = 2 (same or swapped)
kappa, 1 trial function(s) = 12.42674 W/(m K)
kappa, 2 trial function(s) = 12.44888 W/(m K)
kappa, 3 trial function(s) = 12.56112 W/(m K)
kappa, 4 trial function(s) = 12.63234 W/(m K)
kappa, 5 trial function(s) = 12.63240 W/(m K)
kappa, 6 trial function(s) = 12.65069 W/(m K)
kappa, other basis = 12.67108 W/(m K)
kappa shift, coarse to fine grid = 4.6e-06 W/(m K)
electron-electron thermal resistivity 1/kappa, six trial functions = 0.07905 m K/W
heat-current relaxation time, six trial functions = 654.14 fs
heat decay rate [X,X]/(X,X), quadrature = 0.001024 eV
same, sampled = 0.001021 +- 0.000011 eV
force on current from heat mode = -0.000002 +- 0.000006 eV
relaxation of all currents hbar/tau (eV), rho (microohm cm), kappa (W/(m K)):
  1e-02   539.14   1.15500
  1e-03   53.914   6.32679
  1e-04   5.3914   11.49867
  1e-06   0.053914   12.63802
  1e-07   0.0053914   12.64942
  1e-08   0.00053914   12.65056
neglected effects:
mobility 1500 cm2/Vs (rough): tau = 85.28 fs, hbar/tau = 0.00772 eV
  rho = 416.10 microohm cm
  kappa without e-e = 1.6493, with e-e = 1.4567 W/(m K)
non-parabolicity 0.6 1/eV (rough): decaying part of the
  squared current norm = 0.00201, persisting part = 0.99799
  initial current decay rate, parabolic-gas screening = 2.82e-06 +- 1.6e-08 eV
r_s = 0.453; Born parameter e^2/(eps_r hbar v_F) = 0.236
plasmon energy = 0.1072 eV; over k_B T = 4.15
heat-current decay hbar/(heat time)/(k_B T) = 0.039
all good
```
